# Extrapolating three Hartree-Fock energies to the basis-set limit: verification in Python

```python
"""
Result under test: if three Hartree-Fock energies from consecutive basis sets
follow E(n) = E_inf + A*exp(-b*n), then
    E_inf = E3 - d2**2/(d1 - d2),   d1 = E1 - E2,   d2 = E2 - E3.
For -76.020, -76.050, -76.060 hartree the limit is -76.065 hartree.
E_inf: complete-basis limit; A: amplitude; b: decay rate; r = exp(-b) = d2/d1.
Methane energies test the exponential law on a basis withheld from the fit.
The methane bases are capped at f functions on carbon and d on hydrogen.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, fsolve
from pyscf import gto, scf, mp, lib

lib.num_threads(1)


def exponential_limit(energies):
    first, second, third = energies
    drop1, drop2 = first - second, second - third
    return third - drop2**2 / (drop1 - drop2)


def power_law_fit(energies):
    """Fit E_inf + B*X**(-p) through cardinal numbers X = 2, 3, 4."""
    first, second, third = energies
    target = (first - second) / (second - third)

    def mismatch(p):
        return (2.0**-p - 3.0**-p) / (3.0**-p - 4.0**-p) - target

    power = brentq(mismatch, 0.1, 15.0, xtol=1e-13)
    amplitude = (second - third) / (3.0**-power - 4.0**-power)
    return third - amplitude * 4.0**-power, amplitude, power


# Symbolic substitution of the exponential law into the limit formula.
limit_s, amplitude_s, ratio_s = sp.symbols("limit amplitude ratio")
symbolic_energies = [limit_s + amplitude_s * ratio_s**n for n in (1, 2, 3)]
assert sp.cancel(exponential_limit(symbolic_energies) - limit_s) == 0

# The given energies.
energies = np.array([-76.020, -76.050, -76.060])
drop1, drop2 = energies[:-1] - energies[1:]
ratio = drop2 / drop1
limit = exponential_limit(energies)
remaining = energies[-1] - limit
assert 0 < ratio < 1
assert abs(limit - (-76.065)) < 1e-9

# Direct solution for all three unknowns, with two choices of basis label.
solutions = []
for labels in (np.array([1, 2, 3]), np.array([2, 3, 4])):
    def residual(unknowns):
        e_inf, amplitude, rate = unknowns
        return e_inf + amplitude * np.exp(-rate * labels) - energies
    answer, info, status, message = fsolve(
        residual, [-76.07, 0.2, 1.0], xtol=1e-12, full_output=True)
    assert np.max(np.abs(residual(answer))) < 1e-9
    assert abs(answer[0] - limit) < 1e-7
    assert abs(answer[2] + np.log(ratio)) < 1e-5
    solutions.append(answer)

# Add the remaining drops one by one.
summed_energy, next_drop = energies[-1], drop2
first_predicted = None
for count in range(60):
    next_drop *= ratio
    summed_energy -= next_drop
    if count == 0:
        first_predicted = summed_energy
assert abs(summed_energy - limit) < 1e-10

# Sensitivity of the limit to each input energy.
weights = np.array([ratio**2, -2 * ratio, 1.0]) / (1 - ratio)**2
step = 1e-5
numerical_weights = []
for index in range(3):
    shift = np.zeros(3)
    shift[index] = step
    numerical_weights.append((exponential_limit(energies + shift)
                              - exponential_limit(energies - shift)) / (2 * step))
assert np.allclose(weights, numerical_weights, atol=1e-4)
assert abs(sum(numerical_weights) - 1) < 1e-4
rounding = 0.0005
corner_limits = [exponential_limit(energies + rounding * np.array(signs))
                 for signs in itertools.product((-1, 1), repeat=3)]

# Another smooth law through the same three energies.
power_limit, power_amplitude, power = power_law_fit(energies)
cardinals = np.array([2.0, 3.0, 4.0])
assert np.allclose(power_limit + power_amplitude * cardinals**-power,
                   energies, atol=1e-9, rtol=0)
assert abs(power_limit - limit) > 0.001

# Methane at one fixed tetrahedral geometry.
bond_length = 1.09
c = bond_length / np.sqrt(3)
atoms = [("C", (0, 0, 0)), ("H", (c, c, c)), ("H", (c, -c, -c)),
         ("H", (-c, c, -c)), ("H", (-c, -c, c))]
highest_kept = {"C": 3, "H": 2}


def capped_basis(name):
    return {element: [shell for shell in gto.basis.load(name, element)
                      if shell[0] <= highest]
            for element, highest in highest_kept.items()}


def methane(basis):
    return gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)


def fitted_energy(basis):
    molecule = methane(basis)
    field = scf.RHF(molecule).density_fit(auxbasis="cc-pvtz-jkfit")
    field.conv_tol = 1e-9
    energy = field.kernel()
    assert field.converged
    return energy, molecule.nao_nr()


basis_names = ["cc-pvdz", "cc-pvtz", "cc-pvqz", "cc-pv5z"]
results = [fitted_energy(capped_basis(name)) for name in basis_names]
methane_energies = np.array([energy for energy, count in results])
function_counts = [count for energy, count in results]
methane_drops = methane_energies[:-1] - methane_energies[1:]
assert np.all(methane_drops > 0)
methane_ratios = methane_drops[1:] / methane_drops[:-1]
assert np.all((methane_ratios > 0) & (methane_ratios < 1))

# Predict the withheld fourth energy from the first three.
exponential_prediction = methane_energies[2] - methane_ratios[0] * methane_drops[1]
m_limit, m_amplitude, m_power = power_law_fit(methane_energies[:3])
power_prediction = m_limit + m_amplitude * 5.0**-m_power
prediction_error = exponential_prediction - methane_energies[3]
assert abs(prediction_error) < abs(methane_energies[2] - methane_energies[3])
limit_first = exponential_limit(methane_energies[:3])
limit_last = exponential_limit(methane_energies[1:])

# Estimate the cap by adding the omitted QZ shells to the TZ basis.
extended_basis = capped_basis("cc-pvtz")
for element, highest in highest_kept.items():
    extended_basis[element] += [
        shell for shell in gto.basis.load("cc-pvqz", element)
        if shell[0] > highest]
cap_effect = methane_energies[1] - fitted_energy(extended_basis)[0]
assert 0 < cap_effect < methane_drops[1]

# Size the density-fitting error and the omitted electron correlation.
conventional = scf.RHF(methane("cc-pvdz"))
conventional.conv_tol = 1e-9
conventional_energy = conventional.kernel()
assert conventional.converged
fitting_error = methane_energies[0] - conventional_energy
assert abs(fitting_error) < 1e-4
correlation = mp.MP2(conventional, frozen=1).kernel(with_t2=False)[0]
assert abs(correlation) > 10 * abs(methane_energies[2] - limit_first)

hartree_joule = constants.physical_constants["Hartree energy"][0]
to_kj_mol = hartree_joule * constants.Avogadro / 1000

for number, energy in enumerate(energies, 1):
    print(f"Given energy E{number}: {energy:.3f} hartree")
print(f"First drop d1: {drop1:.3f} hartree")
print(f"Second drop d2: {drop2:.3f} hartree")
print(f"Ratio r: {ratio:.4f} (no unit)")
print(f"Decay rate b: {-np.log(ratio):.4f} per basis step")
print(f"Amplitude A for n=1,2,3: {solutions[0][1]:.4f} hartree")
print(f"Amplitude A for n=2,3,4: {solutions[1][1]:.4f} hartree")
print(f"Predicted next energy: {first_predicted:.5f} hartree")
print(f"Remaining drop R: {remaining:.4f} hartree")
print(f"Remaining drop R: {remaining * to_kj_mol:.2f} kJ/mol")
print(f"Exponential limit: {limit:.4f} hartree")
print(f"Limit from direct solution: {solutions[0][0]:.4f} hartree")
for number, weight in enumerate(weights, 1):
    print(f"Sensitivity of limit to E{number}: {weight:.3f} (no unit)")
print(f"Rounding allowance per input: {rounding:.4f} hartree")
print(f"Lowest limit within rounding: {min(corner_limits):.4f} hartree")
print(f"Highest limit within rounding: {max(corner_limits):.4f} hartree")
print(f"Power-law exponent p: {power:.3f} (no unit)")
print(f"Power-law limit: {power_limit:.4f} hartree")
print(f"Power-law minus exponential limit: {power_limit - limit:.4f} hartree")
print(f"CH4 bond length: {bond_length:.2f} angstrom")
for name, count, energy in zip(basis_names, function_counts, methane_energies):
    print(f"CH4 RHF capped {name}, {count} functions: {energy:.6f} hartree")
print(f"CH4 drop ratio, DZ-TZ-QZ: {methane_ratios[0]:.4f} (no unit)")
print(f"CH4 drop ratio, TZ-QZ-5Z: {methane_ratios[1]:.4f} (no unit)")
print(f"CH4 exponential prediction for 5Z: {exponential_prediction:.6f} hartree")
print(f"CH4 exponential prediction minus 5Z: {prediction_error:.6f} hartree")
print(f"CH4 QZ minus 5Z: {methane_drops[2]:.6f} hartree")
print(f"CH4 power-law prediction for 5Z: {power_prediction:.6f} hartree")
print(f"CH4 power prediction minus 5Z: "
      f"{power_prediction - methane_energies[3]:.6f} hartree")
print(f"CH4 exponential limit, DZ-TZ-QZ: {limit_first:.6f} hartree")
print(f"CH4 exponential limit, TZ-QZ-5Z: {limit_last:.6f} hartree")
print(f"CH4 change between limits: {limit_last - limit_first:.6f} hartree")
print(f"CH4 lowering by omitted QZ shells, on TZ: {cap_effect:.6f} hartree")
print(f"CH4 density-fitting error, DZ: {fitting_error:.7f} hartree")
print(f"CH4 frozen-core MP2 correlation, DZ: {correlation:.4f} hartree")
print("all assertions hold")
```

Running it gives:

```
Given energy E1: -76.020 hartree
Given energy E2: -76.050 hartree
Given energy E3: -76.060 hartree
First drop d1: 0.030 hartree
Second drop d2: 0.010 hartree
Ratio r: 0.3333 (no unit)
Decay rate b: 1.0986 per basis step
Amplitude A for n=1,2,3: 0.1350 hartree
Amplitude A for n=2,3,4: 0.4050 hartree
Predicted next energy: -76.06333 hartree
Remaining drop R: 0.0050 hartree
Remaining drop R: 13.13 kJ/mol
Exponential limit: -76.0650 hartree
Limit from direct solution: -76.0650 hartree
Sensitivity of limit to E1: 0.250 (no unit)
Sensitivity of limit to E2: -1.500 (no unit)
Sensitivity of limit to E3: 2.250 (no unit)
Rounding allowance per input: 0.0005 hartree
Lowest limit within rounding: -76.0672 hartree
Highest limit within rounding: -76.0632 hartree
Power-law exponent p: 2.135 (no unit)
Power-law limit: -76.0718 hartree
Power-law minus exponential limit: -0.0068 hartree
CH4 bond length: 1.09 angstrom
CH4 RHF capped cc-pvdz, 34 functions: -40.198718 hartree
CH4 RHF capped cc-pvtz, 86 functions: -40.213303 hartree
CH4 RHF capped cc-pvqz, 138 functions: -40.216061 hartree
CH4 RHF capped cc-pv5z, 190 functions: -40.216759 hartree
CH4 drop ratio, DZ-TZ-QZ: 0.1891 (no unit)
CH4 drop ratio, TZ-QZ-5Z: 0.2528 (no unit)
CH4 exponential prediction for 5Z: -40.216583 hartree
CH4 exponential prediction minus 5Z: 0.000176 hartree
CH4 QZ minus 5Z: 0.000697 hartree
CH4 power-law prediction for 5Z: -40.216881 hartree
CH4 power prediction minus 5Z: -0.000122 hartree
CH4 exponential limit, DZ-TZ-QZ: -40.216705 hartree
CH4 exponential limit, TZ-QZ-5Z: -40.216995 hartree
CH4 change between limits: -0.000290 hartree
CH4 lowering by omitted QZ shells, on TZ: 0.000126 hartree
CH4 density-fitting error, DZ: -0.0000077 hartree
CH4 frozen-core MP2 correlation, DZ: -0.1612 hartree
all assertions hold
```
